# Gas conduction and near-field radiation across a 100 nm air gap: a program that tests the result

```python
"""Gas conduction versus near-field radiation across a 100 nm air gap.

Result under test: at 1 atm and 300 K the gas coefficient
    1/h_gas = (2-alpha)/(alpha*h_fm) + gap/k_air,
    h_fm = 3*kB*p/sqrt(2*pi*m*kB*T),
exceeds the radiative coefficient of two polar half-spaces,
    h_rad = int dw/(2 pi) dTheta/dT sum_pol int k dk/(2 pi) tau,
by more than a factor of 100 for alpha = 1 and the inputs below.
Symbols: p pressure, m molecular mass, alpha accommodation coefficient,
k_air bulk conductivity, Theta mean thermal energy of an oscillator,
tau transmission of one channel (frequency, wavevector, polarization).
The solid is a one-oscillator caricature with rough Ga2O3-like values.
All h are in W/(m2 K); time factor exp(-i w t).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spence

KB, HBAR, C = const.k, const.hbar, const.c
MEV = 1e-3 * const.e
NM = 1e-9
TORR = const.torr

# Inputs (rough typical values)
T0 = 300.0
GAP = 100 * NM
P0 = const.atm
K_AIR = 0.026
MOLAR_MASS = 29.0
MASS = MOLAR_MASS * 1e-3 / const.N_A
EPS_INF, EPS_STATIC = 3.6, 10.0
E_TO, DAMPING = 60.0, 1.0          # meV
SUBSTRATE, K_SOLID = 300e-6, 15.0  # m, W/(m K)
DELTA_T = 10.0


# ---------------------------------------------------------------- gas
def h_free(pressure, temperature=T0):
    return 3 * KB * pressure / np.sqrt(2 * np.pi * MASS * KB * temperature)


def h_gas(gap, pressure=P0, alpha=1.0, temperature=T0):
    wall = (2 - alpha) / (alpha * h_free(pressure, temperature))
    return 1 / (wall + gap / K_AIR)


def h_kinetic(gap, pressure=P0, alpha=1.0, cells=60):
    """Linearized relaxation-time kinetic equation for a diatomic gas.

    Walls at relative temperatures +1/2 and -1/2; the solution is odd
    about mid-gap, so only molecules leaving the hot wall are followed.
    f0: density perturbation; f1: perturbation of transverse energy,
    equal to that of rotational energy (hence the factors 2).
    The relaxation time is set by the bulk conductivity.
    """
    x, weight = np.polynomial.legendre.leggauss(60)
    c = 3 * (x + 1)
    w = 3 * weight * np.exp(-c**2) / np.sqrt(np.pi)
    speed = np.sqrt(2 * KB * T0 / MASS)
    relax = K_AIR / (3.5 * KB / MASS * pressure)
    a = gap / (speed * relax) / cells / c
    decay, mean = np.exp(-a), -np.expm1(-a) / a
    rho, theta = np.zeros(cells), np.zeros(cells)
    out0, out1 = np.zeros_like(c), np.zeros_like(c)
    avg0, avg1 = np.zeros((cells, c.size)), np.zeros((cells, c.size))
    t_wall, old = 0.5, 0.0
    for _ in range(5000):
        in0, in1 = -out0, -out1
        rho_wall = (np.sum(w * c * in0)
                    - t_wall * np.sum(w * c * (c**2 - 0.5))) / np.sum(w * c)
        f0 = (1 - alpha) * in0 + alpha * (rho_wall + (c**2 - 0.5) * t_wall)
        f1 = (1 - alpha) * in1 + alpha * t_wall
        flux = np.sum(w * c * (c**2 * (f0 - in0) + 2 * (f1 - in1)))
        for i in range(cells):
            s0, s1 = rho[i] + (c**2 - 0.5) * theta[i], theta[i]
            avg0[i], avg1[i] = s0 + (f0 - s0) * mean, s1 + (f1 - s1) * mean
            f0, f1 = s0 + (f0 - s0) * decay, s1 + (f1 - s1) * decay
        out0, out1 = f0, f1
        odd0, odd1 = avg0 - avg0[::-1], avg1 - avg1[::-1]
        rho = odd0 @ w
        theta = 0.4 * (odd0 @ (w * (c**2 - 0.5)) + 2 * odd1 @ w)
        if abs(flux - old) < 1e-8 * abs(flux):
            break
        old = flux
    else:
        raise RuntimeError("kinetic iteration did not converge")
    return pressure * speed / T0 * flux


# ---------------------------------------------------------- radiation
def permittivity(energy, e_to=E_TO, damping=DAMPING):
    strength = (EPS_STATIC - EPS_INF) * e_to**2
    return EPS_INF + strength / (e_to**2 - energy**2 - 1j * damping * energy)


def thermal_weight(energy, temperature):
    half = energy * MEV / (2 * KB * temperature)
    return KB * (half / np.sinh(half))**2


def transmissions(k0, kz, eps, gap, evanescent):
    """Reflection form of the channel transmission, (s, p)."""
    km = np.sqrt(kz**2 + (eps - 1) * k0**2 + 0j)
    trip = np.exp(2j * kz * gap)
    result = []
    for r in ((kz - km) / (kz + km), (eps * kz - km) / (eps * kz + km)):
        if evanescent:
            top = 4 * r.imag**2 * np.abs(trip)
        else:
            top = (1 - np.abs(r)**2)**2
        result.append(top / np.abs(1 - r**2 * trip)**2)
    return result


def radiation(gap, eps_of=permittivity, temperature=T0, step=0.25,
              nodes=120, kappa_min=0.0):
    """Propagating, evanescent s, evanescent p parts; peak energy in meV."""
    energy = np.arange(step, 600, step)
    k0 = (energy * MEV / (HBAR * C))[:, None]
    eps = (eps_of(energy) + 0j)[:, None]
    spectral = thermal_weight(energy, temperature) / (2 * np.pi)
    d_omega = step * MEV / HBAR
    x, w = np.polynomial.legendre.leggauss(nodes // 4)
    u, wu = (x + 1) / 2, w / 2
    s, p = transmissions(k0, k0 * u, eps, gap, False)
    prop = ((s + p) * k0**2 * u) @ wu / (2 * np.pi)
    x, w = np.polynomial.legendre.leggauss(nodes)
    t, wt = (x + 1) / 2, w / 2
    span = 15 / gap - kappa_min
    kappa = kappa_min + span * t**3
    measure = kappa * 3 * span * t**2 * wt / (2 * np.pi)
    s, p = transmissions(k0, 1j * kappa, eps, gap, True)
    parts = [np.sum(spectral * f) * d_omega
             for f in (prop, s @ measure, p @ measure)]
    return parts, energy[np.argmax(spectral * (p @ measure))]


def h_rad(gap, **options):
    return sum(radiation(gap, **options)[0])


# ---- Test: noise summed over depth gives the surface resistance, and
# ---- the impedance and reflection forms of tau agree and stay below 1.
rng = np.random.default_rng(4)
largest_tau = 0.0
for trial in range(400):
    eps = rng.uniform(-8, 8) + 1j * 10**rng.uniform(-1.5, 1)
    k = rng.uniform(0.05, 0.95) if trial % 2 else rng.uniform(1.05, 6)
    gap_k0 = rng.uniform(0.05, 1.0)
    kz, km = np.sqrt(1 - k**2 + 0j), np.sqrt(eps - k**2)
    pairs = ((1 / km, 1 / kz), (km / eps, kz))
    if trial < 20:
        for pol, (z_body, _) in enumerate(pairs):
            source = abs(z_body)**2 + (abs(k / eps)**2 if pol else 0.0)
            scale = 1 / (2 * km.imag)
            noise = quad(lambda y: source * eps.imag * scale
                         * np.exp(-2 * km.imag * scale * y), 0, 50)[0]
            assert abs(noise - z_body.real) < 1e-6 * abs(z_body.real)
    tau_r = transmissions(1.0, kz, eps, gap_k0, k > 1)
    for (z_body, z_gap), tau in zip(pairs, tau_r):
        tan = np.tan(kz * gap_k0)
        z_seen = z_gap * (z_body - 1j * z_gap * tan) / (z_gap - 1j * z_body * tan)
        tau_z = 4 * z_seen.real * z_body.real / abs(z_seen + z_body)**2
        assert abs(tau_z - tau) < 1e-8
        largest_tau = max(largest_tau, tau_z)
assert largest_tau <= 1 + 1e-9

# ---- Test: a nonreflecting absorber returns the blackbody coefficient.
h_black = 4 * const.sigma * T0**3
h_black_num = h_rad(GAP, eps_of=lambda e: 1 + 1e-6j + 0 * e)
assert abs(h_black_num / h_black - 1) < 3e-3  # finite energy range and loss

# ---- Main radiative result and grid refinement.
(prop, evan_s, evan_p), peak = radiation(GAP)
rad = prop + evan_s + evan_p
rad_fine = h_rad(GAP, step=0.125, nodes=240)
assert abs(rad / rad_fine - 1) < 0.01  # quadrature error


# ---- Test: small-gap dilogarithm law and polariton position.
def h_static(gap):
    energy = np.arange(0.05, 600, 0.05)
    eps = permittivity(energy)
    r = (eps - 1) / (eps + 1)
    channels = r.imag * spence(1 - r**2).imag / (4 * np.pi * gap**2 * r.real)
    return np.sum(thermal_weight(energy, T0) * channels) * 0.05 * MEV / HBAR / (2 * np.pi)


small_parts, small_peak = radiation(5 * NM)
small_rad = sum(small_parts)
assert abs(small_rad / h_static(5 * NM) - 1) < 0.03  # retardation remains
e_sp = E_TO * np.sqrt((EPS_STATIC + 1) / (EPS_INF + 1))
assert abs(small_peak - e_sp) < DAMPING

# ---- Gas result and its test against the kinetic equation.
gas = h_gas(GAP)
kinetic = h_kinetic(GAP)
for gap, alpha in ((GAP, 1.0), (GAP, 0.5), (10 * GAP, 1.0)):
    # the resistance sum is an interpolation, expected good to some percent
    assert abs(h_gas(gap, alpha=alpha) / h_kinetic(gap, alpha=alpha) - 1) < 0.10
for alpha in (1.0, 0.5):
    thin = h_kinetic(GAP, pressure=1e-4 * P0, alpha=alpha)
    assert abs(thin / (h_free(1e-4 * P0) * alpha / (2 - alpha)) - 1) < 0.01

assert gas / rad > 100 and kinetic / rad > 100
assert rad > h_black  # the near-field enhancement itself is real

# ---- Ceiling with every channel up to k = 1/gap fully open.
ceiling = KB**2 * T0 / (12 * HBAR * GAP**2)
ceiling_num = 2 / (4 * np.pi * GAP**2) / (2 * np.pi) * MEV / HBAR * quad(
    lambda e: thermal_weight(e, T0), 1e-6, 1500, limit=200)[0]
assert abs(ceiling / ceiling_num - 1) < 1e-4
k_needed = np.sqrt(gas / ceiling)
beyond = sum(radiation(GAP, kappa_min=k_needed / GAP)[0][1:]) / rad

# ---- Where the two coefficients become equal.
p_equal = brentq(lambda p: h_gas(GAP, pressure=p) - rad, 1e-7 * P0, P0)
assert abs(h_kinetic(GAP, pressure=p_equal) / rad - 1) < 0.03
gap_equal = np.exp(brentq(lambda g: np.log(h_rad(np.exp(g)) / h_gas(np.exp(g))),
                          np.log(0.2 * NM), np.log(50 * NM), xtol=1e-3))

# ---- Sizes of neglected effects.
alpha_equal = brentq(lambda a: h_gas(GAP, alpha=a) - rad, 1e-7, 1.0)
scan = [(h_rad(GAP, eps_of=lambda e, a=a, g=g: permittivity(e, a, g)), a, g)
        for a in (20.0, 40.0, 60.0, 80.0) for g in (1.0, 3.0, 6.0)]
best, best_to, best_damping = max(scan)
assert gas / best > 20
rad_hot, gas_hot = h_rad(GAP, temperature=500.0), h_gas(GAP, temperature=500.0)
r_gap, r_solid = 1 / gas, SUBSTRATE / K_SOLID

print(f"temperature: {T0:.0f} K")
print(f"gap: {GAP/NM:.0f} nm")
print(f"pressure: {P0/TORR:.0f} Torr")
print(f"air conductivity (rough input): {K_AIR} W/(m K)")
print(f"air molar mass (rough input): {MOLAR_MASS:.0f} g/mol")
print(f"phonon TO energy, damping (rough): {E_TO:.0f}, {DAMPING:.0f} meV")
print(f"eps_inf, eps_static (rough): {EPS_INF}, {EPS_STATIC}")
print("--- gas; all h in W/(m2 K)")
print(f"h collisionless: {h_free(P0):.3e}")
print(f"h naive k_air/gap: {K_AIR/GAP:.3e}")
print(f"length k_air/h_fm: {K_AIR/h_free(P0)/NM:.0f} nm")
print(f"h gas, resistance sum: {gas:.3e}")
print(f"h gas, kinetic equation: {kinetic:.3e}")
print(f"resistance sum minus kinetic: {100*(gas/kinetic-1):.1f} %")
print(f"h gas, alpha = 0.5: {h_gas(GAP, alpha=0.5):.3e}")
print("--- radiation; all h in W/(m2 K)")
print(f"h blackbody 4 sigma T^3: {h_black:.2f}")
print(f"h blackbody from channel integral: {h_black_num:.2f}")
print(f"largest tau in random test: {largest_tau:.4f}")
print(f"surface polariton energy, formula: {e_sp:.1f} meV")
print(f"spectral peak at 5 nm: {small_peak:.1f} meV")
print(f"spectral peak at 100 nm: {peak:.1f} meV")
print(f"h propagating: {prop:.2f}")
print(f"h evanescent s: {evan_s:.2f}")
print(f"h evanescent p: {evan_p:.2f}")
print(f"h radiation total: {rad:.1f}")
print(f"change on finer grid: {100*(rad_fine/rad-1):.3f} %")
print(f"h radiation at 5 nm, full: {small_rad:.3e}")
print(f"h radiation at 5 nm, 1/d^2 law: {h_static(5*NM):.3e}")
print(f"h radiation at 100 nm, 1/d^2 law: {h_static(GAP):.1f}")
print("--- comparison")
print(f"radiation / blackbody: {rad/h_black:.1f}")
print(f"gas / radiation: {gas/rad:.0f}")
print(f"gas flux for {DELTA_T:.0f} K: {gas*DELTA_T/1e4:.1f} W/cm2")
print(f"radiative flux for {DELTA_T:.0f} K: {rad*DELTA_T/1e4:.4f} W/cm2")
print(f"h, all channels open to k=1/gap: {ceiling:.3e} W/(m2 K)")
print(f"K = k*gap needed to match gas: {k_needed:.2f}")
print(f"model radiation beyond that K: {100*beyond:.3f} %")
print(f"equal-transfer pressure at 100 nm: {p_equal/TORR:.3f} Torr")
print(f"equal-transfer gap at 1 atm: {gap_equal/NM:.1f} nm")
print("--- neglected effects")
print(f"alpha for gas = radiation: {alpha_equal:.5f}")
print(f"best h in phonon scan: {best:.1f} W/(m2 K)")
print(f"  at TO energy, damping: {best_to:.0f}, {best_damping:.0f} meV")
print(f"gas / best of scan: {gas/best:.0f}")
print(f"h radiation at 500 K: {rad_hot:.1f} W/(m2 K)")
print(f"h gas at 500 K, k_air kept: {gas_hot:.3e} W/(m2 K)")
print(f"gas / radiation at 500 K: {gas_hot/rad_hot:.0f}")
print(f"substrate: {SUBSTRATE*1e6:.0f} um, {K_SOLID:.0f} W/(m K) (rough)")
print(f"gas film resistance: {r_gap*1e6:.1f} mm2 K/W")
print(f"substrate resistance: {r_solid*1e6:.1f} mm2 K/W")
print(f"gas film share of drop over film and one substrate: {100*r_gap/(r_gap+r_solid):.0f} %")
print("success")
```

Running it gives:

```
temperature: 300 K
gap: 100 nm
pressure: 760 Torr
air conductivity (rough input): 0.026 W/(m K)
air molar mass (rough input): 29 g/mol
phonon TO energy, damping (rough): 60, 1 meV
eps_inf, eps_static (rough): 3.6, 10.0
--- gas; all h in W/(m2 K)
h collisionless: 1.186e+05
h naive k_air/gap: 2.600e+05
length k_air/h_fm: 219 nm
h gas, resistance sum: 8.142e+04
h gas, kinetic equation: 7.585e+04
resistance sum minus kinetic: 7.4 %
h gas, alpha = 0.5: 3.430e+04
--- radiation; all h in W/(m2 K)
h blackbody 4 sigma T^3: 6.12
h blackbody from channel integral: 6.12
largest tau in random test: 1.0000
surface polariton energy, formula: 92.8 meV
spectral peak at 5 nm: 92.8 meV
spectral peak at 100 nm: 92.8 meV
h propagating: 4.30
h evanescent s: 13.53
h evanescent p: 347.72
h radiation total: 365.6
change on finer grid: -0.000 %
h radiation at 5 nm, full: 1.367e+05
h radiation at 5 nm, 1/d^2 law: 1.367e+05
h radiation at 100 nm, 1/d^2 law: 341.7
--- comparison
radiation / blackbody: 59.7
gas / radiation: 223
gas flux for 10 K: 81.4 W/cm2
radiative flux for 10 K: 0.3656 W/cm2
h, all channels open to k=1/gap: 4.519e+03 W/(m2 K)
K = k*gap needed to match gas: 4.24
model radiation beyond that K: 4.388 %
equal-transfer pressure at 100 nm: 2.347 Torr
equal-transfer gap at 1 atm: 5.4 nm
--- neglected effects
alpha for gas = radiation: 0.00616
best h in phonon scan: 591.9 W/(m2 K)
  at TO energy, damping: 40, 3 meV
gas / best of scan: 138
h radiation at 500 K: 706.0 W/(m2 K)
h gas at 500 K, k_air kept: 6.786e+04 W/(m2 K)
gas / radiation at 500 K: 96
substrate: 300 um, 15 W/(m K) (rough)
gas film resistance: 12.3 mm2 K/W
substrate resistance: 20.0 mm2 K/W
gas film share of drop over film and one substrate: 38 %
success
```
